**Screened interaction and RPA correlation energy: numerical tests**

The program tests $E_c=-\frac{1}{2\pi}\int_0^1\frac{d\lambda}{\lambda}\int_0^\infty d\omega\,\mathrm{Tr}[\chi_0(W_\lambda-\lambda v)]$. Here $\chi_0$ is the response of independent electrons, $v$ the bare interaction, $\lambda$ the coupling strength and $W_\lambda=(1-\lambda v\chi_0)^{-1}\lambda v$ the screened interaction. For a two-site Hubbard model it asserts that the coupling integral of the exact response reproduces the correlation energy from exact diagonalization. For water with PBE orbitals in cc-pVDZ, it asserts the matrix identities between $W_\lambda$, the inverse dielectric matrix and the reducible response, which is built from excitation energies. It also compares static screening with self-consistent Hartree calculations in a small external potential. The coupling integral, the logarithm formula and the excitation-energy formula all give −0.308648 hartree for water in this basis. Putting the full-strength $W$ into the trace formula without integrating over $\lambda$ gives −0.532283 hartree, which the program identifies with the slope of the energy in $\lambda$ at full coupling.

## Check in Python

```python
"""
Result under test (Hartree atomic units, imaginary frequency i*omega):
  E_c = -(1/2pi) int_0^1 dlam/lam int_0^inf domega Tr[chi0 (W_lam - lam v)]
  W_lam = eps_lam^-1 lam v = lam v + lam^2 v chi_lam v,  eps_lam = 1 - lam v chi0
chi0: response of independent electrons; chi_lam: reducible RPA response at
coupling lam; v: bare interaction; W_lam: screened interaction.
For the molecule, matrices are labelled by products (occupied i)*(virtual a):
gap = orbital energy differences, K = (ia|jb), both spins included in chi0.
"""
import numpy as np
from scipy import constants
from pyscf import gto, dft, ao2mo

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = constants.physical_constants["Bohr radius"][0] * 1e10

# Quadratures: omega on (0, infinity), lam on (0, 1)
t_nodes, t_weights = np.polynomial.legendre.leggauss(48)
omegas = (1 + t_nodes) / (1 - t_nodes)
omega_weights = 2 * t_weights / (1 - t_nodes) ** 2
l_nodes, l_weights = np.polynomial.legendre.leggauss(12)
lams = 0.5 * (1 + l_nodes)
lam_weights = 0.5 * l_weights


def screened(chi0, v, lam):
    """W_lam by inversion of the dielectric matrix."""
    return np.linalg.solve(np.eye(len(v)) - lam * v @ chi0, lam * v)


def coupling_integrand(chi0_of, v, lam):
    """-(1/2pi) int domega Tr[chi0 (W_lam - lam v)] / lam."""
    total = 0.0
    for omega, weight in zip(omegas, omega_weights):
        chi0 = chi0_of(omega)
        total += weight * np.sum(chi0 * (screened(chi0, v, lam) - lam * v).T)
    return -total / (2 * np.pi * lam)


# ---------- Two-site Hubbard model: exact adiabatic connection ----------
hop, U = 1.0, 1.0
one = np.eye(2)
h_site = np.array([[0.0, -hop], [-hop, 0.0]])
H_kin = np.kron(h_site, one) + np.kron(one, h_site)
H_int = U * np.diag([1.0, 0.0, 0.0, 1.0])
site_density = []
for site in range(2):
    proj = np.diag(one[site])
    site_density.append(np.kron(proj, one) + np.kron(one, proj))


def dimer_response(lam):
    """Exact density response from all eigenstates at coupling lam."""
    energy, states = np.linalg.eigh(H_kin + lam * H_int)
    ground = states[:, 0]
    densities = [ground @ n @ ground for n in site_density]
    assert np.allclose(densities, 1.0, atol=1e-12)
    amp = np.array([states[:, 1:].T @ n @ ground for n in site_density])
    excitation = energy[1:] - energy[0]
    return lambda w: -(amp * (2 * excitation / (excitation**2 + w**2))) @ amp.T


v_dimer = U * np.eye(2)
dimer_chi0 = dimer_response(0.0)
e_free, s_free = np.linalg.eigh(H_kin)
e_full = np.linalg.eigvalsh(H_kin + H_int)[0]
dimer_exact = e_full - e_free[0] - s_free[:, 0] @ H_int @ s_free[:, 0]
dimer_acfd = 0.0
for lam, lw in zip(lams, lam_weights):
    response = dimer_response(lam)
    for omega, ow in zip(omegas, omega_weights):
        change = response(omega) - dimer_chi0(omega)
        dimer_acfd -= lw * ow * np.trace(v_dimer @ change) / (2 * np.pi)
assert abs(dimer_acfd - dimer_exact) < 1e-9
dimer_rpa = sum(lw * coupling_integrand(dimer_chi0, v_dimer, lam)
                for lam, lw in zip(lams, lam_weights))
dimer_mode = np.sqrt(4 * hop**2 + 4 * U * hop)
assert abs(dimer_rpa - 0.5 * (dimer_mode - 2 * hop - U)) < 1e-9
dimer_W = screened(dimer_chi0(0.0), v_dimer, 1.0)

# ---------- Water molecule, PBE orbitals ----------
bond, angle = 0.96, 104.5
half = np.radians(angle / 2)
y, z = np.array([np.sin(half), np.cos(half)]) * bond / BOHR_ANGSTROM
mol = gto.M(atom=[["O", (0, 0, 0)], ["H", (0, y, z)], ["H", (0, -y, z)]],
            basis="cc-pvdz", unit="Bohr", verbose=0)
mf = dft.RKS(mol)
mf.xc = "pbe"
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
orb_energy, orbitals = mf.mo_energy, mf.mo_coeff
n_orb, n_occ = len(orb_energy), mol.nelectron // 2
n_vir = n_orb - n_occ
eri = ao2mo.restore(1, ao2mo.kernel(mol, orbitals), n_orb)
eri_flat = eri.reshape(n_orb**2, n_orb**2)
n_pair = n_occ * n_vir
K = eri[:n_occ, n_occ:, :n_occ, n_occ:].reshape(n_pair, n_pair)
gap = (orb_energy[None, n_occ:] - orb_energy[:n_occ, None]).ravel()
assert gap.min() > 0


def mol_chi0(omega):
    return np.diag(-4 * gap / (gap**2 + omega**2))


def hartree_modes(lam):
    """Excitation energies and transition densities at coupling lam."""
    root = np.sqrt(gap)
    matrix = np.diag(gap**2) + 4 * lam * root[:, None] * K * root[None, :]
    squares, vectors = np.linalg.eigh(matrix)
    mode = np.sqrt(squares)
    return mode, np.sqrt(2) * root[:, None] * vectors / np.sqrt(mode)


def chi_spectral(lam, omega):
    mode, rho = hartree_modes(lam)
    return -(rho * (2 * mode / (mode**2 + omega**2))) @ rho.T


def mode_energy(lam):
    return 0.5 * (hartree_modes(lam)[0].sum() - gap.sum() - 2 * lam * np.trace(K))


# Matrix identities at zero and finite frequency; chi comes from diagonalization
identity = np.eye(n_pair)
for lam, omega in [(1.0, 0.0), (0.6, 0.7), (1.0, 3.0)]:
    chi0, chi = mol_chi0(omega), chi_spectral(lam, omega)
    W = screened(chi0, K, lam)
    inverse_eps = np.linalg.inv(identity - lam * K @ chi0)
    assert np.allclose(inverse_eps, identity + lam * K @ chi, atol=1e-8)
    assert np.allclose(W, lam * K + lam**2 * K @ chi @ K, atol=1e-8)
    assert np.allclose(chi0 @ W, lam * chi @ K, atol=1e-8)
    assert np.linalg.eigvalsh(W - lam * K).max() < 1e-9

# Static screening from its definition: self-consistent Hartree response
density0 = np.diag([2.0] * n_occ + [0.0] * n_vir)


def total_potential(u_ext, lam):
    potential = u_ext.copy()
    for _ in range(200):
        vec = np.linalg.eigh(np.diag(orb_energy) + potential)[1][:, :n_occ]
        change = 2 * vec @ vec.T - density0
        induced = (eri_flat @ change.ravel()).reshape(n_orb, n_orb)
        residual = u_ext + lam * induced - potential
        potential += 0.2 * residual
    assert np.abs(residual).max() < 1e-11
    return potential, change


def linear_response(u_ext, lam, step=1e-4):
    plus, minus = (total_potential(s * step * u_ext, lam) for s in (1, -1))
    pot = (plus[0] - minus[0]) / (2 * step)
    return pot[:n_occ, n_occ:].ravel(), (plus[1] - minus[1]) / (2 * step)


W_static = screened(mol_chi0(0.0), K, 1.0)
pair = int(np.argmax(np.diag(K - W_static)))
occ_index, vir_index = pair // n_vir, n_occ + pair % n_vir
for lam in (1.0, 0.5):
    test_charge = lam * eri[:, :, occ_index, vir_index]
    scf_column, _ = linear_response(test_charge, lam)
    if lam == 1.0:
        scf_W = scf_column[pair]
    column = screened(mol_chi0(0.0), K, lam)[:, pair]
    assert np.abs(scf_column - column).max() < 1e-5

z_orb = orbitals.T @ mol.intor("int1e_r")[2] @ orbitals
z_pair = z_orb[:n_occ, n_occ:].ravel()
scf_field, scf_density = linear_response(z_orb, 1.0)
eps_static = identity - K @ mol_chi0(0.0)
assert np.abs(scf_field - np.linalg.solve(eps_static, z_pair)).max() < 1e-5
alpha_bare = -z_pair @ mol_chi0(0.0) @ z_pair
alpha_rpa = -z_pair @ chi_spectral(1.0, 0.0) @ z_pair
alpha_scf = -np.sum(z_orb * scf_density)
assert abs(alpha_rpa - alpha_scf) < 1e-4

# Correlation energy: coupling integral against independent routes
curve = np.array([coupling_integrand(mol_chi0, K, lam) for lam in lams])
E_c = lam_weights @ curve
E_modes = mode_energy(1.0)
assert abs(E_c - E_modes) < 1e-7
E_log = 0.0
for omega, weight in zip(omegas, omega_weights):
    product = mol_chi0(omega) @ K
    sign, logdet = np.linalg.slogdet(identity - product)
    assert sign > 0
    E_log += weight * (logdet + np.trace(product)) / (2 * np.pi)
assert abs(E_log - E_modes) < 1e-7

U_c = coupling_integrand(mol_chi0, K, 1.0)
slope = (mode_energy(1.001) - mode_energy(0.999)) / 0.002
assert abs(U_c - slope) < 1e-6
E_second = -2 * np.sum(K**2 / (gap[:, None] + gap[None, :]))
small = 1e-4
initial_slope = coupling_integrand(mol_chi0, K, small) / small
# The next order in the coupling changes this ratio by order small
assert abs(initial_slope / (2 * E_second) - 1) < 2e-3
E_missing = lam_weights @ (lams * curve)
assert abs(U_c - E_c) > 1e-2 and abs(E_missing - E_c) > 1e-2

root_chi = np.sqrt(4 / gap)
x_static = np.linalg.eigvalsh(root_chi[:, None] * K * root_chi[None, :])

print("TWO-SITE HUBBARD MODEL (energies in units of the hopping t)")
print(f"hopping t = {hop:.1f}, on-site interaction U = {U:.1f}")
print(f"static chi0, same site = {dimer_chi0(0.0)[0, 0]:.4f} 1/t")
print(f"static chi0, other site = {dimer_chi0(0.0)[0, 1]:.4f} 1/t")
print(f"static W, same site = {dimer_W[0, 0]:.4f} t")
print(f"static W, other site = {dimer_W[0, 1]:.4f} t")
print(f"exact E_c, diagonalization = {dimer_exact:.6f} t")
print(f"exact E_c, coupling integral of exact chi = {dimer_acfd:.6f} t")
print(f"RPA E_c, coupling integral with W = {dimer_rpa:.6f} t")
print("WATER, PBE orbitals, cc-pVDZ, all electrons")
print(f"O-H distance = {bond:.2f} angstrom, angle = {angle:.1f} degrees")
print(f"orbitals: {n_occ} occupied, {n_vir} virtual; pairs: {n_pair}")
print(f"smallest orbital gap = {gap.min():.5f} hartree")
print(f"largest static eigenvalue of eps = {1 + x_static[-1]:.4f}")
print(f"pair with largest absolute screening: orbitals {occ_index + 1} and {vir_index + 1}")
print(f"its orbital gap = {gap[pair]:.5f} hartree")
print(f"its bare interaction v = {K[pair, pair]:.6f} hartree")
print(f"its static W, matrix inversion = {W_static[pair, pair]:.6f} hartree")
print(f"its static W, self-consistent = {scf_W:.6f} hartree")
print(f"axial polarizability from chi0 = {alpha_bare:.4f} bohr^3")
print(f"axial polarizability from RPA chi = {alpha_rpa:.4f} bohr^3")
print(f"axial polarizability, self-consistent = {alpha_scf:.4f} bohr^3")
for omega in (0.0, 1.0, 5.0):
    chi0 = mol_chi0(omega)
    trace = np.trace(chi0 @ (screened(chi0, K, 1.0) - K))
    print(f"Tr[chi0 (W - v)] at omega = {omega:.1f} hartree: {trace:.6f}")
for lam in (0.25, 0.50, 0.75, 1.00):
    value = coupling_integrand(mol_chi0, K, lam)
    print(f"coupling integrand at lam = {lam:.2f}: {value:.6f} hartree")
print(f"direct second-order energy E_2 = {E_second:.6f} hartree")
print(f"RPA E_c, coupling integral = {E_c:.6f} hartree")
print(f"RPA E_c, coupling integral = {E_c * HARTREE_EV:.4f} eV")
print(f"RPA E_c, logarithm formula = {E_log:.6f} hartree")
print(f"RPA E_c, excitation energies = {E_modes:.6f} hartree")
print(f"coupling integrand at full coupling, U_c = {U_c:.6f} hartree")
print(f"slope of E_c(lam) at lam = 1: {slope:.6f} hartree")
print(f"RPA kinetic part E_c - U_c = {E_c - U_c:.6f} hartree")
print(f"ratio U_c / E_c = {U_c / E_c:.4f}")
print(f"wrong value without 1/lam = {E_missing:.6f} hartree")
print("all tests passed")
```

Output:

```
TWO-SITE HUBBARD MODEL (energies in units of the hopping t)
hopping t = 1.0, on-site interaction U = 1.0
static chi0, same site = -0.5000 1/t
static chi0, other site = 0.5000 1/t
static W, same site = 0.7500 t
static W, other site = 0.2500 t
exact E_c, diagonalization = -0.061553 t
exact E_c, coupling integral of exact chi = -0.061553 t
RPA E_c, coupling integral with W = -0.085786 t
WATER, PBE orbitals, cc-pVDZ, all electrons
O-H distance = 0.96 angstrom, angle = 104.5 degrees
orbitals: 5 occupied, 19 virtual; pairs: 95
smallest orbital gap = 0.25826 hartree
largest static eigenvalue of eps = 3.0595
pair with largest absolute screening: orbitals 5 and 11
its orbital gap = 1.09474 hartree
its bare interaction v = 0.159650 hartree
its static W, matrix inversion = 0.069703 hartree
its static W, self-consistent = 0.069703 hartree
axial polarizability from chi0 = 7.8910 bohr^3
axial polarizability from RPA chi = 4.8943 bohr^3
axial polarizability, self-consistent = 4.8943 bohr^3
Tr[chi0 (W - v)] at omega = 0.0 hartree: 3.019982
Tr[chi0 (W - v)] at omega = 1.0 hartree: 1.158398
Tr[chi0 (W - v)] at omega = 5.0 hartree: 0.044444
coupling integrand at lam = 0.25: -0.189276 hartree
coupling integrand at lam = 0.50: -0.328114 hartree
coupling integrand at lam = 0.75: -0.439185 hartree
coupling integrand at lam = 1.00: -0.532283 hartree
direct second-order energy E_2 = -0.460750 hartree
RPA E_c, coupling integral = -0.308648 hartree
RPA E_c, coupling integral = -8.3987 eV
RPA E_c, logarithm formula = -0.308648 hartree
RPA E_c, excitation energies = -0.308648 hartree
coupling integrand at full coupling, U_c = -0.532283 hartree
slope of E_c(lam) at lam = 1: -0.532283 hartree
RPA kinetic part E_c - U_c = 0.223635 hartree
ratio U_c / E_c = 1.7246
wrong value without 1/lam = -0.197186 hartree
all tests passed
```
